# Standard Gibbs energy of HF removing boron oxide at 500 K: a numerical check

```python
"""
Result under test: B2O3(s) + 6 HF(g) -> 2 BF3(g) + 3 H2O(g) has a negative
standard Gibbs energy at 500 K (ideal gases at 1 bar, crystalline B2O3).
dH, dS, dCp: reaction enthalpy, entropy and heat capacity; dG = dH - T dS.
T0 = 298.15 K is the table temperature. Q is the reaction quotient.
Table inputs: formation enthalpy (kJ/mol), entropy and Cp (J/(mol K)).
Gas functions are recomputed from molecular partition functions as a test.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

R = const.R
T0, T = 298.15, 500.0
P0 = 1.0e5
names = ["B2O3", "HF", "BF3", "H2O"]
table = {
    "B2O3": (-1273.5, 53.97, 62.8),
    "HF": (-273.30, 173.78, 29.14),
    "BF3": (-1136.0, 254.42, 50.5),
    "H2O": (-241.83, 188.84, 33.6),
}
nu = {"B2O3": -1, "HF": -6, "BF3": 2, "H2O": 3}

# Element balance: rows B, O, H, F; columns in the order of names.
elements = sp.Matrix([[2, 0, 1, 0], [3, 0, 0, 1], [0, 1, 0, 2], [0, 1, 3, 0]])
kernel = elements.nullspace()
assert len(kernel) == 1
balanced = kernel[0] / (-kernel[0][0])
assert list(balanced) == [nu[s] for s in names]

# Reaction quantities from the table.
dH0, dS0, dCp = [sum(nu[s] * table[s][k] for s in names) for k in range(3)]
dG0 = dH0 - T0 * dS0 / 1000
dHT = dH0 + dCp * (T - T0) / 1000
dST = dS0 + dCp * np.log(T / T0)
dGT = dHT - T * dST / 1000
dG_no_cp = dH0 - T * dS0 / 1000

# Gibbs-Helmholtz: d(G/T)/dT = -H/T^2, integrated numerically.
integral = quad(lambda t: (dH0 + dCp * (t - T0) / 1000) / t**2, T0, T)[0]
dG_helmholtz = T * (dG0 / T0 - integral)
assert abs(dG_helmholtz - dGT) < 1e-8

# Molecular data: mass (u), rotational constants (1/cm), symmetry number,
# vibrational wavenumbers (1/cm), rounded spectroscopic inputs.
bond_BF = 1.310e-10
I_perp = 1.5 * 18.998 * const.atomic_mass * bond_BF**2
B_perp = const.h / (8 * np.pi**2 * const.c * I_perp) / 100
molecules = {
    "HF": (20.006, [20.56], 1, [3961]),
    "H2O": (18.015, [27.88, 14.52, 9.28], 2, [3657, 1595, 3756]),
    "BF3": (67.81, [B_perp, B_perp, B_perp / 2], 6,
            [888, 691, 1449, 1449, 480, 480]),
}
cm_to_K = 100 * const.h * const.c / const.k


def log_z(name, t):
    """Log of molecular partition function per molecule at 1 bar."""
    mass, rot, sigma, vib = molecules[name]
    m = mass * const.atomic_mass
    trans = (2 * np.pi * m * const.k * t / const.h**2) ** 1.5
    trans *= const.k * t / P0
    theta = np.array(rot) * cm_to_K
    if len(rot) == 1:
        q_rot = t / (sigma * theta[0])
    else:
        q_rot = np.sqrt(np.pi * t**3 / np.prod(theta)) / sigma
    x = np.array(vib) * cm_to_K / t
    return np.log(trans) + np.log(q_rot) - np.sum(np.log1p(-np.exp(-x)))


def gas_H(name, t):
    """Enthalpy above the ground state, J/mol."""
    d = 0.05
    return R * t**2 * (log_z(name, t + d) - log_z(name, t - d)) / (2 * d)


def gas_S(name, t):
    return gas_H(name, t) / t + R * log_z(name, t)


stat_S, stat_Cp = {}, {}
for s in molecules:
    stat_S[s] = gas_S(s, T0)
    stat_Cp[s] = (gas_H(s, T0 + 1) - gas_H(s, T0 - 1)) / 2
    assert abs(stat_S[s] - table[s][1]) < 0.5
    assert abs(stat_Cp[s] - table[s][2]) < 0.4

# Second road to dG at 500 K: statistical gases, solid Cp rising linearly.
Cp_solid_500 = 88.0


def Cp_solid(t):
    c0 = table["B2O3"][2]
    return c0 + (Cp_solid_500 - c0) * (t - T0) / (T - T0)


H_rise = {s: gas_H(s, T) - gas_H(s, T0) for s in molecules}
S_500 = {s: gas_S(s, T) for s in molecules}
H_rise["B2O3"] = quad(Cp_solid, T0, T)[0]
S_500["B2O3"] = table["B2O3"][1] + quad(lambda t: Cp_solid(t) / t, T0, T)[0]
dH_stat = dH0 + sum(nu[s] * H_rise[s] for s in names) / 1000
dS_stat = sum(nu[s] * S_500[s] for s in names)
dG_stat = dH_stat - T * dS_stat / 1000
assert abs(dG_stat - dGT) < 1.0
assert dH_stat < 0 and dS_stat < 0 and dG_stat < 0 and dGT < 0

# Worst-case data error, all errors acting against the result.
err_H, err_S = 2.0, 0.5
moles = sum(abs(v) for v in nu.values())
data_error = moles * (err_H + T * err_S / 1000)
assert dGT + data_error < 0

# Working pressures.
p_torr = 0.1
p = p_torr * const.torr / P0
RT = R * T / 1000


def dG_work(p_HF, p_BF3, p_H2O):
    return dGT + RT * np.log(p_BF3**2 * p_H2O**3 / p_HF**6)


dG_equal = dG_work(p, p, p)
dG_flow = dG_work(p, 0.01 * p, 0.01 * p)


# Closed-system equilibrium: one mole HF, excess solid, fixed total pressure.
def conversion(total_p):
    def balance(extent):
        total = 1 - extent
        f = total_p / total
        return dG_work((1 - 6 * extent) * f, 2 * extent * f, 3 * extent * f)
    return 6 * brentq(balance, 1e-9, 1 / 6 - 1e-9, xtol=1e-14)


def mixture_G(extent, total_p):
    n = np.array([1 - 6 * extent, 2 * extent, 3 * extent])
    return extent * dGT / RT + np.sum(n * np.log(n * total_p / n.sum()))


conv = conversion(p)
conv_low = conversion(p / 10)
for total_p, value in [(p, conv), (p / 10, conv_low)]:
    best = minimize_scalar(mixture_G, bounds=(1e-9, 1 / 6 - 1e-9),
                           args=(total_p,), method="bounded",
                           options={"xatol": 1e-10})
    assert abs(6 * best.x - value) < 1e-5
assert conv_low < conv

# Rough sizes of effects left out of the standard-state calculation.
# The interface penalty is a mean over the whole film; most of the cost
# falls on the last layer, where it is far larger per mole.
glass_H, glass_S = 18.0, 25.0
glass_shift = -(glass_H - T * glass_S / 1000)
thickness_nm, gamma, density = 1.0, 0.5, 2.5
molar_volume = 69.62 / density
film_shift = gamma * molar_volume * 1e-6 / (thickness_nm * 1e-9) / 1000
assert dG_flow + data_error + film_shift < 0

print("Table at 298.15 K: Hf kJ/mol, S J/(mol K), Cp J/(mol K)")
for s in names:
    print(f"  {s}: {table[s][0]:.2f}, {table[s][1]:.2f}, {table[s][2]:.2f}")
print("Balanced coefficients B2O3, HF, BF3, H2O:", list(balanced))
for label, sign in [("products", 1), ("reactants", -1)]:
    sums = [sum(abs(nu[s]) * table[s][k] for s in names if nu[s] * sign > 0)
            for k in range(3)]
    print(f"Sum over {label}, Hf: {sums[0]:.2f} kJ/mol")
    print(f"Sum over {label}, S: {sums[1]:.2f} J/(mol K)")
    print(f"Sum over {label}, Cp: {sums[2]:.2f} J/(mol K)")
print(f"dH at 298.15 K: {dH0:.2f} kJ/mol")
print(f"dS at 298.15 K: {dS0:.2f} J/(mol K)")
print(f"dCp: {dCp:.2f} J/(mol K)")
print(f"dG at 298.15 K: {dG0:.2f} kJ/mol")
print(f"ln(500/298.15): {np.log(T / T0):.4f}")
print(f"dH at 500 K: {dHT:.2f} kJ/mol")
print(f"dS at 500 K: {dST:.2f} J/(mol K)")
print(f"-T dS at 500 K: {-T * dST / 1000:.2f} kJ/mol")
print(f"dG at 500 K, constant dCp: {dGT:.2f} kJ/mol")
print(f"  same in kcal/mol: {dGT / const.calorie:.1f}")
print(f"dG at 500 K with dCp set to zero: {dG_no_cp:.2f} kJ/mol")
print(f"dG at 500 K, Gibbs-Helmholtz integral: {dG_helmholtz:.2f} kJ/mol")
print(f"dG at 500 K, partition functions: {dG_stat:.2f} kJ/mol")
print(f"Rough solid Cp used at 500 K: {Cp_solid_500:.0f} J/(mol K)")
for s in molecules:
    print(f"Computed S, Cp of {s} at 298.15 K: {stat_S[s]:.2f}, "
          f"{stat_Cp[s]:.2f} J/(mol K)")
print(f"Allowed errors: {err_H:.1f} kJ/mol in Hf, {err_S:.1f} J/(mol K) in S")
print(f"Worst-case data error in dG: {data_error:.1f} kJ/mol")
print(f"RT at 500 K: {RT:.3f} kJ/mol")
print(f"Equilibrium constant at 500 K: {np.exp(-dGT / RT):.1e}")
print(f"HF pressure: {p_torr:.1f} Torr; p/p0 = {p:.3e}")
print(f"dG, all gases at this pressure: {dG_equal:.1f} kJ/mol")
print(f"dG, each product at 1 % of HF: {dG_flow:.1f} kJ/mol")
print(f"Equilibrium HF conversion at 0.1 Torr total: {100 * conv:.1f} %")
print(f"Equilibrium HF conversion at 0.01 Torr total: {100 * conv_low:.1f} %")
print(f"Rough glass excess: {glass_H:.0f} kJ/mol, {glass_S:.0f} J/(mol K)")
print(f"Shift of dG for glassy B2O3: {glass_shift:.1f} kJ/mol")
print(f"Film: {thickness_nm:.0f} nm, {gamma:.1f} J/m2, {density:.1f} g/cm3")
print(f"Molar volume of B2O3: {molar_volume:.1f} cm3/mol")
print(f"Shift of dG from interface penalty, film mean: +{film_shift:.1f} kJ/mol")
print(f"Equal pressures, data error and film-mean interface against: "
      f"{dG_equal + data_error + film_shift:.1f} kJ/mol")
print(f"Flowing case, data error and film-mean interface against: "
      f"{dG_flow + data_error + film_shift:.1f} kJ/mol")
print("done: every assertion held")
```

Printed output:

```
Table at 298.15 K: Hf kJ/mol, S J/(mol K), Cp J/(mol K)
  B2O3: -1273.50, 53.97, 62.80
  HF: -273.30, 173.78, 29.14
  BF3: -1136.00, 254.42, 50.50
  H2O: -241.83, 188.84, 33.60
Balanced coefficients B2O3, HF, BF3, H2O: [-1, -6, 2, 3]
Sum over products, Hf: -2997.49 kJ/mol
Sum over products, S: 1075.36 J/(mol K)
Sum over products, Cp: 201.80 J/(mol K)
Sum over reactants, Hf: -2913.30 kJ/mol
Sum over reactants, S: 1096.65 J/(mol K)
Sum over reactants, Cp: 237.64 J/(mol K)
dH at 298.15 K: -84.19 kJ/mol
dS at 298.15 K: -21.29 J/(mol K)
dCp: -35.84 J/(mol K)
dG at 298.15 K: -77.84 kJ/mol
ln(500/298.15): 0.5170
dH at 500 K: -91.42 kJ/mol
dS at 500 K: -39.82 J/(mol K)
-T dS at 500 K: 19.91 kJ/mol
dG at 500 K, constant dCp: -71.51 kJ/mol
  same in kcal/mol: -17.1
dG at 500 K with dCp set to zero: -73.54 kJ/mol
dG at 500 K, Gibbs-Helmholtz integral: -71.51 kJ/mol
dG at 500 K, partition functions: -71.60 kJ/mol
Rough solid Cp used at 500 K: 88 J/(mol K)
Computed S, Cp of HF at 298.15 K: 173.75, 29.10 J/(mol K)
Computed S, Cp of H2O at 298.15 K: 188.72, 33.48 J/(mol K)
Computed S, Cp of BF3 at 298.15 K: 254.47, 50.54 J/(mol K)
Allowed errors: 2.0 kJ/mol in Hf, 0.5 J/(mol K) in S
Worst-case data error in dG: 27.0 kJ/mol
RT at 500 K: 4.157 kJ/mol
Equilibrium constant at 500 K: 3.0e+07
HF pressure: 0.1 Torr; p/p0 = 1.333e-04
dG, all gases at this pressure: -34.4 kJ/mol
dG, each product at 1 % of HF: -130.1 kJ/mol
Equilibrium HF conversion at 0.1 Torr total: 89.1 %
Equilibrium HF conversion at 0.01 Torr total: 84.6 %
Rough glass excess: 18 kJ/mol, 25 J/(mol K)
Shift of dG for glassy B2O3: -5.5 kJ/mol
Film: 1 nm, 0.5 J/m2, 2.5 g/cm3
Molar volume of B2O3: 27.8 cm3/mol
Shift of dG from interface penalty, film mean: +13.9 kJ/mol
Equal pressures, data error and film-mean interface against: 6.5 kJ/mol
Flowing case, data error and film-mean interface against: -89.2 kJ/mol
done: every assertion held
```
